# Effective mouth sticking of a spherical cavity in metal deposition: a numerical check

```python
"""Capture of molecules by a spherical cavity with a flat circular mouth.

Result under test: S = s / (s + (1-s) f)
  S : probability that a molecule entering the flat mouth is finally captured
  s : sticking probability at each wall impact
  f : area of the missing spherical cap / area of the full sphere
Re-emission follows the cosine law; there are no gas collisions.
The ray tracer uses the sphere radius as its unit of length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import kstest, uniform

rng = np.random.default_rng(20417)


def mouth_sticking(s, f):
    return s / (s + (1 - s) * f)


def film_ratio(s, f):
    """Wall growth rate divided by growth rate on the flat field."""
    return f / (s + (1 - s) * f)


def open_fraction(mouth_radius, sphere_radius):
    """Re-entrant cavity: the larger part of the sphere remains."""
    return (1 - np.sqrt(1 - (mouth_radius / sphere_radius) ** 2)) / 2


def cosine_directions(normals):
    """A unit normal plus a random unit vector has a cosine distribution."""
    u = rng.normal(size=normals.shape)
    u /= np.linalg.norm(u, axis=1)[:, None]
    d = normals + u
    return d / np.linalg.norm(d, axis=1)[:, None]


def trace(n, s, h, depth=1.0, neck=0.0, specular=0.0, beam=False):
    """Follow n molecules in a spheroid with semi-axes 1, 1, depth.

    The mouth plane is z = h*depth; a cylindrical neck may stand above it.
    Returns capture in the cavity, cavity impacts per entrant,
    path length per entrant, and the heights of captured molecules.
    """
    axes = np.array([1.0, 1.0, depth])
    z0, a = h * depth, np.sqrt(1 - h * h)
    rho, phi = a * np.sqrt(rng.random(n)), 2 * np.pi * rng.random(n)
    p = np.column_stack([rho * np.cos(phi), rho * np.sin(phi),
                         np.full(n, z0 + neck)])
    down = np.tile([0.0, 0.0, -1.0], (n, 1))
    d = down if beam else cosine_directions(down)
    in_neck = np.full(n, neck > 0)
    captured, impacts, path = [], 0, 0.0
    while len(p):
        q, e = p / axes, d / axes
        A, B = np.sum(e * e, axis=1), np.sum(q * e, axis=1)
        C = np.sum(q * q, axis=1) - 1
        t_wall = (-B + np.sqrt(np.maximum(B * B - A * C, 0))) / A
        up = d[:, 2] > 0
        crossing = up & (p[:, 2] + t_wall * d[:, 2] > z0)
        plane = np.full(len(p), z0)
        if neck > 0:
            A = d[:, 0] ** 2 + d[:, 1] ** 2
            B = p[:, 0] * d[:, 0] + p[:, 1] * d[:, 1]
            C = p[:, 0] ** 2 + p[:, 1] ** 2 - a * a
            t_tube = (-B + np.sqrt(np.maximum(B * B - A * C, 0))) / A
            plane = np.where(in_neck & up, z0 + neck, z0)
            t_cut = (plane - p[:, 2]) / d[:, 2]
            crossing = np.where(in_neck, t_cut < t_tube, crossing)
            t_wall = np.where(in_neck, t_tube, t_wall)
        t = t_wall.copy()
        t[crossing] = (plane[crossing] - p[crossing, 2]) / d[crossing, 2]
        p = p + t[:, None] * d
        path += t.sum()
        hit = ~crossing
        escaped = crossing & up & (in_neck | (neck == 0))
        stick = hit & (rng.random(len(p)) < s)
        impacts += np.count_nonzero(hit & ~in_neck)
        captured.append(p[stick & ~in_neck, 2])
        again = hit & ~stick
        normal = -p[again] / axes ** 2
        tube_wall = in_neck[again]
        normal[tube_wall] = -p[again][tube_wall] * np.array([1.0, 1.0, 0.0])
        normal /= np.linalg.norm(normal, axis=1)[:, None]
        new = cosine_directions(normal)
        if specular > 0:
            old = d[again]
            mirror = old - 2 * np.sum(old * normal, axis=1)[:, None] * normal
            pick = rng.random(len(new)) < specular
            new[pick] = mirror[pick]
        d = d.copy()
        d[again] = new
        in_neck = np.where(crossing & ~escaped, ~in_neck, in_neck)
        keep = ~(escaped | stick)
        p, d, in_neck = p[keep], d[keep], in_neck[keep]
    heights = np.concatenate(captured)
    return len(heights) / n, impacts / n, path / n, heights


def mouth_to_wall(h, depth=1.0):
    """Flat mouth area divided by wall area, by surface quadrature."""
    wall = quad(lambda t: 2 * np.pi * np.sin(t)
                * np.sqrt(np.cos(t) ** 2 + (depth * np.sin(t)) ** 2),
                np.arccos(h), np.pi)[0]
    return np.pi * (1 - h * h) / wall


def view_of_mouth(theta, h):
    """Cosine-law probability of reaching the flat mouth from a wall point."""
    a = np.sqrt(1 - h * h)
    x, w = np.polynomial.legendre.leggauss(100)
    rho, w = a * (x + 1) / 2, a * w / 2
    phi = 2 * np.pi * np.arange(500) / 500
    r, g = np.meshgrid(rho, phi, indexing="ij")
    vx = r * np.cos(g) - np.sin(theta)
    vy = r * np.sin(g)
    vz = h - np.cos(theta)
    d2 = vx ** 2 + vy ** 2 + vz ** 2
    from_wall = -(np.sin(theta) * vx + np.cos(theta) * vz)
    kernel = from_wall * vz / (np.pi * d2 ** 2)
    return np.sum(kernel * r * w[:, None]) * 2 * np.pi / 500


def standard_error(prob, n):
    return np.sqrt(prob * (1 - prob) / n)


# Example inputs: rough values typical of low-pressure cobalt deposition.
R, a, s = 20.0, 8.0, 0.01                 # nm, nm, dimensionless
T, p_prec, p_total = 450.0, 1e-3, 1.0     # K, Torr, Torr
mass_u, atom_volume = 180.0, 0.011        # u, nm^3 per cobalt atom
gas_diameter, molecule_radius = 0.5, 0.3  # nm, rough
f = open_fraction(a, R)
h = np.sqrt(1 - (a / R) ** 2)
S, c = mouth_sticking(s, f), film_ratio(s, f)

print(f"sphere radius {R:.0f} nm, mouth radius {a:.0f} nm, s = {s:.2f}")
print(f"open area fraction f = {f:.5f}")
print(f"flat mouth / wall area, quadrature = {mouth_to_wall(h):.5f}")
assert abs(mouth_to_wall(h) - f) < 1e-9

# The chance to reach the flat mouth must not depend on the wall point.
for angle in (0.7, 1.2, 2.2, np.pi):
    view = view_of_mouth(angle, h)
    print(f"view of mouth from polar angle {angle:.2f} rad = {view:.5f}")
    assert abs(view - f) < 1e-7
for angle in (2.4, 2.8):
    assert abs(view_of_mouth(angle, -0.4) - 0.7) < 1e-7

# Ray tracing against the capture law, including a shallow dish.
n = 100000
for f_test, s_test in ((0.1, 0.05), (0.3, 0.3), (0.7, 0.2)):
    got, hits, _, z = trace(n, s_test, 1 - 2 * f_test)
    law = mouth_sticking(s_test, f_test)
    print(f"f={f_test:.1f} s={s_test:.2f}: S traced {got:.4f}, law {law:.4f}")
    assert abs(got - law) < 5 * standard_error(law, n)
    assert abs(hits - law / s_test) < 5 * (law / s_test) / np.sqrt(n)
    flat = uniform(loc=-1, scale=2 - 2 * f_test).cdf
    assert kstest(z, flat).statistic * np.sqrt(len(z)) < 2.2

# A parallel beam keeps the total capture but spoils film uniformity.
got, _, _, z = trace(n, 0.3, 0.4, beam=True)
law = mouth_sticking(0.3, 0.3)
beam_ks = kstest(z, uniform(loc=-1, scale=1.4).cdf).statistic
print(f"parallel beam, f=0.3 s=0.30: S traced {got:.4f}, law {law:.4f}")
print(f"parallel beam: largest departure from uniform film {beam_ks:.3f}")
assert abs(got - law) < 5 * standard_error(law, n)
assert beam_ks * np.sqrt(len(z)) > 5

# A deep cup must fall below the spherical law at equal area ratio.
cup_ratio = mouth_to_wall(0.0, 8.0)
got = trace(n, 0.1, 0.0, depth=8.0)[0]
law = mouth_sticking(0.1, cup_ratio)
print(f"deep cup, depth/mouth radius 8, s=0.10: area ratio {cup_ratio:.4f}")
print(f"deep cup: S traced {got:.4f}, spherical law {law:.4f}")
assert law - got > 5 * standard_error(got, n)

# The example itself.
n = 80000
got, hits, path, _ = trace(n, s, h)
err = standard_error(S, n)
print(f"example: S law {S:.4f}, traced {got:.4f}, std. error {err:.4f}")
print(f"example: impacts per entrant law {S/s:.2f}, traced {hits:.2f}")
print(f"example: wall/field growth ratio c = {c:.4f}")
assert abs(got - S) < 5 * err
assert abs(hits - S / s) < 5 * (S / s) / np.sqrt(n)
assert abs(hits * mouth_to_wall(h) - c) < 5 * c / np.sqrt(n)
step = 1e-4
slope = (np.log(mouth_sticking(s * np.exp(step), f))
         - np.log(mouth_sticking(s * np.exp(-step), f))) / (2 * step)
print(f"example: d ln S / d ln s, finite difference = {slope:.4f}")
assert abs(slope - c) < 1e-6
assert abs(mouth_sticking(s, 1 - 1e-9) - s) < 1e-8
assert abs(mouth_sticking(1e-7, f) / (1e-7 / f) - 1) < 1e-5

mass = mass_u * const.atomic_mass
flux = p_prec * const.torr / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18
field_rate = s * flux * atom_volume
print(f"T = {T:.0f} K, precursor {p_prec*1e3:.0f} mTorr, total {p_total:.0f} Torr")
print(f"precursor mass {mass_u:.0f} u, Co atom volume {atom_volume:.3f} nm^3")
print(f"incident flux = {flux:.0f} molecules/(nm^2 s)")
print(f"field growth = {field_rate:.4f} nm/s = {field_rate*60:.2f} nm/min")
print(f"cavity wall growth = {c*field_rate:.4f} nm/s")

# Sizes of the effects left out. Traced values of S carry a standard error of
# about 0.0015, so the shift from 20 % specular re-emission is not resolved.
print(f"s halved: S = {mouth_sticking(s/2, f):.4f}")
print(f"s doubled: S = {mouth_sticking(2*s, f):.4f}")
neck_nm = 4.0
neck_S = trace(n, s, h, neck=neck_nm / R)[0]
print(f"neck {neck_nm:.0f} nm long: cavity capture = {neck_S:.4f}")
spec_S = trace(n, s, h, specular=0.2)[0]
print(f"20 % specular re-emission: S = {spec_S:.4f}")
long_ratio = mouth_to_wall(h, 2.0)
long_S = trace(n, s, h, depth=2.0)[0]
long_law = mouth_sticking(s, long_ratio)
print(f"cavity stretched twofold: mouth/wall area = {long_ratio:.5f}")
print(f"stretched cavity: S traced {long_S:.4f}, spherical law {long_law:.4f}")
assert long_S < long_law + 5 * standard_error(long_law, n)

f_size = open_fraction(a - molecule_radius, R - molecule_radius)
S_size = mouth_sticking(s, f_size)
print(f"molecule radius {molecule_radius:.1f} nm: f = {f_size:.5f}, S = {S_size:.4f}")
print(f"same, per geometric mouth area: {S_size*(1-molecule_radius/a)**2:.4f}")
free_path = (const.k * T / (np.sqrt(2) * np.pi * (gas_diameter * 1e-9) ** 2
                            * p_total * const.torr)) * 1e9
speed = np.sqrt(8 * const.k * T / (np.pi * mass))
print(f"gas mean free path (diameter {gas_diameter:.1f} nm) = {free_path/1e3:.1f} um")
print(f"path flown in cavity per entrant, traced = {path*R:.0f} nm")
print(f"gas collisions per entrant, equal-mass gas = {path*R/free_path:.4f}")
print(f"flight time in cavity = {path*R/speed:.2f} ns")
wall_area = np.pi * a ** 2 / mouth_to_wall(h)
print(f"1 nm strip at lip / wall area = {2*np.pi*a/wall_area:.4f}")

# Narrowing, simplified: the lip is assumed to advance at the field rate and the
# sphere wall at c times that rate. The lip faces sideways and receives less flux
# than the field, so real closure is slower. The neck that the field film builds
# above the cavity, which starves the wall further, is also left out.
f_later = open_fraction(a - 1, R - c)
print(f"after 1 nm of field film: f = {f_later:.5f}, "
      f"S = {mouth_sticking(s, f_later):.4f}")
grid = 8000
radius, dx = R, a / grid
for i in range(grid):
    lip = a - (i + 0.5) * dx
    radius -= film_ratio(s, open_fraction(lip, radius)) * dx
print(f"pinch-off time if lip grows at field rate = {a/field_rate:.1f} s")
print(f"estimated void radius at pinch-off = {radius:.1f} nm")
assert radius > R - a

print("every check passed")
```

It prints:

```
sphere radius 20 nm, mouth radius 8 nm, s = 0.01
open area fraction f = 0.04174
flat mouth / wall area, quadrature = 0.04174
view of mouth from polar angle 0.70 rad = 0.04174
view of mouth from polar angle 1.20 rad = 0.04174
view of mouth from polar angle 2.20 rad = 0.04174
view of mouth from polar angle 3.14 rad = 0.04174
f=0.1 s=0.05: S traced 0.3441, law 0.3448
f=0.3 s=0.30: S traced 0.5870, law 0.5882
f=0.7 s=0.20: S traced 0.2623, law 0.2632
parallel beam, f=0.3 s=0.30: S traced 0.5880, law 0.5882
parallel beam: largest departure from uniform film 0.291
deep cup, depth/mouth radius 8, s=0.10: area ratio 0.0790
deep cup: S traced 0.4669, spherical law 0.5844
example: S law 0.1948, traced 0.1933, std. error 0.0014
example: impacts per entrant law 19.48, traced 19.28
example: wall/field growth ratio c = 0.8133
example: d ln S / d ln s, finite difference = 0.8133
T = 450 K, precursor 1 mTorr, total 1 Torr
precursor mass 180 u, Co atom volume 0.011 nm^3
incident flux = 1234 molecules/(nm^2 s)
field growth = 0.1358 nm/s = 8.15 nm/min
cavity wall growth = 0.1104 nm/s
s halved: S = 0.1074
s doubled: S = 0.3284
neck 4 nm long: cavity capture = 0.1842
20 % specular re-emission: S = 0.1920
cavity stretched twofold: mouth/wall area = 0.02406
stretched cavity: S traced 0.2921, spherical law 0.2957
molecule radius 0.3 nm: f = 0.03978, S = 0.2025
same, per geometric mouth area: 0.1876
gas mean free path (diameter 0.5 nm) = 42.0 um
path flown in cavity per entrant, traced = 534 nm
gas collisions per entrant, equal-mass gas = 0.0127
flight time in cavity = 2.32 ns
1 nm strip at lip / wall area = 0.0104
after 1 nm of field film: f = 0.03446, S = 0.2267
pinch-off time if lip grows at field rate = 58.9 s
estimated void radius at pinch-off = 16.0 nm
every check passed
```
